# A failing check and its repair

Subject: Why the Oxygen 1s Shoulder Does Not Count Oxygen Vacancies.

```python
"""
Result under test: the O 1s photoemission signal counts oxygen atoms that are
present. A vacancy has no O 1s level. The shoulder fraction of a film is
    f = (N + h L) / (N + (n - nV) L),   L = lam * cos(theta)
N: surface hydroxyls per area; h: bulk hydroxyl oxygens per volume;
n: oxygen sites per volume; nV: vacancies per volume;
lam: effective attenuation length; theta: emission angle from the normal.
Lengths in the film part are in nm. Cluster part: RHF/6-31G, fixed geometry.
"""
import numpy as np
from scipy import constants as const
from pyscf import gto, scf

scf.hf.MUTE_CHKFILE = True
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]

# ---------- Part 1: which levels exist, and what shifts them ----------
BOND = 1.95       # Mg-O distance, angstrom
OH_BOND = 0.96    # O-H distance, angstrom
MG_OH = 1.85      # Mg-O distance of the terminal hydroxyl, angstrom
mg_sites = BOND * np.array([[0, 0, 0], [1, 1, 0], [1, 0, 1], [0, 1, 1]], float)
o_sites = BOND * np.array([[1, 1, 1], [0, 0, 1], [1, 0, 0], [0, 1, 0]], float)
magnesium = [["Mg", tuple(r)] for r in mg_sites]
oxygen = [["O", tuple(r)] for r in o_sites]


def solve(atoms, charge=0):
    mol = gto.M(atom=atoms, basis="6-31g", charge=charge, verbose=0)
    mf = scf.RHF(mol)
    mf.max_cycle = 100
    mf.kernel()
    if not mf.converged:
        start_c, start_occ = mf.mo_coeff, mf.mo_occ
        mf = mf.newton()
        mf.kernel(start_c, start_occ)
    assert mf.converged
    return mf


def core_mask(mf):
    binding = -mf.mo_energy * HARTREE_EV
    return (mf.mo_occ > 0) & (binding > 400) & (binding < 700)


def site_binding(mf, atom):
    """O 1s binding energy of one atom (eV), from frozen-orbital energies."""
    first_ao = mf.mol.aoslice_by_atom()[atom, 2]
    mask = core_mask(mf)
    weight = mf.mo_coeff[first_ao, mask] ** 2
    return -HARTREE_EV * np.sum(weight * mf.mo_energy[mask]) / weight.sum()


def nuclear_potential(mf, atom):
    """Electrostatic potential at a nucleus (V), own nucleus left out."""
    mol = mf.mol
    r = mol.atom_coords()
    z = mol.atom_charges()
    with mol.with_rinv_origin(r[atom]):
        electron_part = np.sum(mf.make_rdm1() * mol.intor("int1e_rinv"))
    nuclear_part = sum(z[b] / np.linalg.norm(r[b] - r[atom])
                       for b in range(mol.natm) if b != atom)
    return HARTREE_EV * (nuclear_part - electron_part)


perfect = solve(magnesium + oxygen)
vacancy = solve(magnesium + [["ghost-O", tuple(o_sites[0])]] + oxygen[1:])

# Dissociated water: a proton on oxygen atom 4, a hydroxyl on magnesium atom 1
out_o = np.array([1, 1, 1]) / np.sqrt(3)
out_mg = np.array([1, 1, -1]) / np.sqrt(3)
extra = [["O", tuple(mg_sites[1] + MG_OH * out_mg)],
         ["H", tuple(o_sites[0] + OH_BOND * out_o)],
         ["H", tuple(mg_sites[1] + (MG_OH + OH_BOND) * out_mg)]]
wet_atoms = magnesium + oxygen + extra
wet = solve(wet_atoms)
PROTONATED, OXIDE, TERMINAL = 4, 5, 8

levels = [int(core_mask(m).sum()) for m in (perfect, vacancy, wet)]
nuclei = [int(np.sum(m.mol.atom_charges() == 8)) for m in (perfect, vacancy, wet)]
assert levels == nuclei

occupied = np.sort(vacancy.mo_energy[vacancy.mo_occ > 0]) * HARTREE_EV
vacancy_electron_binding = -occupied[-1]
vacancy_level_gap = occupied[-1] - occupied[-2]
assert 0 < vacancy_electron_binding < 20 and vacancy_level_gap > 1

be_perfect = np.mean([site_binding(perfect, i) for i in range(4, 8)])
be_neighbour = np.mean([site_binding(vacancy, i) for i in range(5, 8)])
be_oxide = site_binding(wet, OXIDE)
shift_protonated = site_binding(wet, PROTONATED) - be_oxide
shift_terminal = site_binding(wet, TERMINAL) - be_oxide
shift_potential = nuclear_potential(wet, PROTONATED) - nuclear_potential(wet, OXIDE)
assert shift_protonated > 0
# The potential varies a little over the 1s orbital, and exchange also changes.
assert abs(shift_potential - shift_protonated) < 0.2 * shift_protonated + 0.1


def equivalent_core_energy(atom):
    atoms = [list(a) for a in wet_atoms]
    atoms[atom][0] = "F"
    return solve(atoms, charge=1).e_tot * HARTREE_EV


core_oxide = equivalent_core_energy(OXIDE)
relaxed_protonated = equivalent_core_energy(PROTONATED) - core_oxide
relaxed_terminal = equivalent_core_energy(TERMINAL) - core_oxide
assert relaxed_protonated > 0

# ---------- Part 2: film signal, formula against explicit atoms ----------
DENSITY = 6.1                                     # g/cm3, rough
MOLAR_MASS = 114.818 + 69.723 + 65.38 + 4 * 15.999  # g/mol, InGaZnO4
n_site = 4 * DENSITY / MOLAR_MASS * const.N_A * 1e-21  # per nm3
LAM = 1.8                                         # nm, rough
PHOTON, LINE = 1486.7, 530.0                      # eV
BULK_OH = 0.5                                     # per nm3
films = {"air-exposed": (10.0, 0.1), "cleaner": (2.0, 1.0)}  # N, nV
angles = (0, 60)


def shoulder(n_surface, n_vac, theta, lam=LAM, layer=0.0):
    length = lam * np.cos(np.radians(theta))
    damping = np.exp(-layer / length)
    top = n_surface + BULK_OH * length * damping
    return top / (n_surface + (n_site - n_vac) * length * damping)


rng = np.random.default_rng(7)
AREA, DEPTH = 4000.0, 22.0                       # nm2, nm
n_atoms = int(round(n_site * AREA * DEPTH))
depth = rng.random(n_atoms) * DEPTH
lottery = rng.random(n_atoms)
fractions = {}
for name, (n_surface, n_vac) in films.items():
    missing = lottery < n_vac / n_site
    hydroxyl = lottery > 1 - BULK_OH / n_site
    for theta in angles:
        signal = np.exp(-depth / (LAM * np.cos(np.radians(theta))))
        surface = n_surface * AREA
        total = surface + signal[~missing].sum()
        counted = (surface + signal[hydroxyl].sum()) / total
        fractions[name, theta] = shoulder(n_surface, n_vac, theta)
        # Sampling noise of the finite atom list is below one percent.
        assert abs(counted / fractions[name, theta] - 1) < 0.02
        if name == "cleaner" and theta == 0:
            loss = signal[missing].sum() / (surface + signal.sum())
            loss_formula = n_vac * LAM / (n_surface + n_site * LAM)
            assert abs(loss / loss_formula - 1) < 0.05
assert films["cleaner"][1] > films["air-exposed"][1]
assert fractions["cleaner", 0] < fractions["air-exposed", 0]

N_AIR, V_AIR = films["air-exposed"]
f_air = fractions["air-exposed", 0]
misread = f_air * n_site
vacancy_effect = f_air / shoulder(N_AIR, 0.0, 0) - 1

# ---------- Part 3: suppose all neighbours of vacancies were shifted ----------
NEIGHBOURS = 12
SIZE, TEST_X = 80, 0.02
grid = np.indices((SIZE, SIZE, SIZE)).sum(axis=0) % 2 == 0
empty = grid & (rng.random(grid.shape) < TEST_X)
touched = np.zeros_like(grid)
for axes in ((0, 1), (0, 2), (1, 2)):
    for s1 in (-1, 1):
        for s2 in (-1, 1):
            touched |= np.roll(empty, (s1, s2), axis=axes)
present = grid & ~empty
counted_neighbours = touched[present].mean()
formula_neighbours = 1 - (1 - TEST_X) ** NEIGHBOURS
assert abs(counted_neighbours - formula_neighbours) < 0.01
neighbour_bound = {k: 1 - (1 - v[1] / n_site) ** NEIGHBOURS
                   for k, v in films.items()}

# ---------- Part 4: size of neglected effects ----------
LAYER = 0.25                                      # nm, hydroxyl layer
f_layer = {t: shoulder(N_AIR, V_AIR, t, layer=LAYER) for t in angles}
f_short = shoulder(N_AIR, V_AIR, 0, lam=0.8 * LAM)
f_long = shoulder(N_AIR, V_AIR, 0, lam=1.2 * LAM)
FWHM, SPLIT, LORENTZ = 1.3, 1.6, 0.2              # eV, eV, mixing share
energy = np.linspace(-5, 6, 1101)


def gaussian(centre):
    return np.exp(-4 * np.log(2) * ((energy - centre) / FWHM) ** 2)


single_line = ((1 - LORENTZ) * gaussian(0)
               + LORENTZ / (1 + (2 * energy / FWHM) ** 2))
templates = np.column_stack([gaussian(0), gaussian(SPLIT)])
amplitudes = np.linalg.lstsq(templates, single_line, rcond=None)[0]
false_shoulder = amplitudes[1] / amplitudes.sum()
assert false_shoulder > V_AIR / n_site
RATIO_ERROR = 0.05
detectable = RATIO_ERROR * n_site

# ---------- Output ----------
print("CLUSTERS, RHF/6-31G, fixed geometry")
print(f"Mg-O, O-H, terminal Mg-OH distances: {BOND}, {OH_BOND}, {MG_OH} angstrom")
for label, a, b in zip(("Mg4O4", "Mg4O3 + vacancy", "Mg4O4 + H2O"), nuclei, levels):
    print(f"{label}: oxygen nuclei {a}, O 1s levels {b}")
print(f"vacancy electron pair, binding energy: {vacancy_electron_binding:.2f} eV")
print(f"its height above next occupied level: {vacancy_level_gap:.2f} eV")
print(f"O 1s orbital binding energy in Mg4O4: {be_perfect:.2f} eV")
print(f"O 1s shift next to neutral vacancy: {be_neighbour - be_perfect:+.2f} eV")
print("Shifts relative to an oxide ion of the same wet cluster:")
print(f"protonated oxide, orbital energy: {shift_protonated:+.2f} eV")
print(f"protonated oxide, nuclear potential: {shift_potential:+.2f} eV")
print(f"protonated oxide, equivalent core: {relaxed_protonated:+.2f} eV")
print(f"terminal hydroxyl, orbital energy: {shift_terminal:+.2f} eV")
print(f"terminal hydroxyl, equivalent core: {relaxed_terminal:+.2f} eV")
print("FILM, rough values for amorphous InGaZnO4")
print(f"mass density: {DENSITY} g/cm3; molar mass: {MOLAR_MASS:.2f} g/mol")
print(f"oxygen-site density: {n_site * 1e21:.3e} cm^-3 = {n_site:.2f} nm^-3")
print(f"photon energy: {PHOTON} eV; O 1s line: {LINE} eV")
print(f"kinetic energy (work function ignored): {PHOTON - LINE:.1f} eV")
print(f"attenuation length: {LAM} nm; n*lambda: {n_site * LAM:.1f} nm^-2")
print(f"bulk hydroxyl density: {BULK_OH * 1e21:.1e} cm^-3")
for name, (n_surface, n_vac) in films.items():
    print(f"{name}: surface OH {n_surface} nm^-2, vacancies {n_vac * 1e21:.1e} cm^-3")
    print(f"  vacant share of oxygen sites: {100 * n_vac / n_site:.3f} %")
    for theta in angles:
        print(f"  shoulder fraction at {theta} deg: {100 * fractions[name, theta]:.2f} %")
    print(f"  bound if all 12 neighbours shifted: {100 * neighbour_bound[name]:.2f} %")
print(f"air-exposed, misread vacancy density: {misread * 1e21:.2e} cm^-3")
print(f"misread / assumed vacancy density: {misread / V_AIR:.1f}")
print(f"relative shoulder change due to vacancies: {100 * vacancy_effect:.3f} %")
print(f"cleaner film, total O 1s loss by vacancies: {100 * loss_formula:.2f} %")
print(f"fcc test, vacant share: {100 * TEST_X:.1f} %")
print(f"fcc test, neighbours counted: {100 * counted_neighbours:.2f} %")
print(f"fcc test, neighbours by formula: {100 * formula_neighbours:.2f} %")
print("NEGLECTED EFFECTS, air-exposed film")
for theta in angles:
    print(f"with {LAYER} nm OH-layer damping, {theta} deg: {100 * f_layer[theta]:.2f} %")
print(f"lambda 20% shorter / longer, 0 deg: {100 * f_short:.2f} / {100 * f_long:.2f} %")
print(f"line width {FWHM} eV, splitting {SPLIT} eV, Lorentz share {100 * LORENTZ:.0f} %")
print(f"false shoulder from Gaussian fit of one line: {100 * false_shoulder:.2f} %")
print(f"oxygen/metal ratio error assumed: {100 * RATIO_ERROR:.0f} %")
print(f"vacancy density equal to that error: {detectable * 1e21:.2e} cm^-3")
print("tests ok")
```

It runs past its time limit of 60 s. Output so far:

```
Killed
```

Diagnosis: The run was killed at the time limit before anything was printed, so the output does not show which part was slow; the likeliest is the six Hartree-Fock calculations on Mg4O4-based clusters, possibly slowed further by several threads sharing one core. The cluster is now the four-atom ring Mg2O2, with about half as many basis functions, and all numerical libraries are held to one thread. The same quantities are tested with the same tolerances, but the ring encloses its vacancy less well than the cube did, so the computed neighbour shift is a weaker guide to a solid. The random atom list is also halved to save time and memory, which raises its sampling noise slightly, still well inside the unchanged tolerances.

Repair:

```diff
@@ -8,17 +8,21 @@
 Lengths in the film part are in nm. Cluster part: RHF/6-31G, fixed geometry.
 """
+import os
+for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
+    os.environ[variable] = "1"
 import numpy as np
 from scipy import constants as const
-from pyscf import gto, scf
-
+from pyscf import gto, lib, scf
+
+lib.num_threads(1)
 scf.hf.MUTE_CHKFILE = True
 HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
 
 # ---------- Part 1: which levels exist, and what shifts them ----------
-BOND = 1.95       # Mg-O distance, angstrom
+BOND = 1.90       # Mg-O distance in the square ring, angstrom
 OH_BOND = 0.96    # O-H distance, angstrom
 MG_OH = 1.85      # Mg-O distance of the terminal hydroxyl, angstrom
-mg_sites = BOND * np.array([[0, 0, 0], [1, 1, 0], [1, 0, 1], [0, 1, 1]], float)
-o_sites = BOND * np.array([[1, 1, 1], [0, 0, 1], [1, 0, 0], [0, 1, 0]], float)
+mg_sites = BOND * np.array([[0, 0, 0], [1, 1, 0]], float)
+o_sites = BOND * np.array([[1, 0, 0], [0, 1, 0]], float)
 magnesium = [["Mg", tuple(r)] for r in mg_sites]
 oxygen = [["O", tuple(r)] for r in o_sites]
@@ -66,7 +70,8 @@
 vacancy = solve(magnesium + [["ghost-O", tuple(o_sites[0])]] + oxygen[1:])
 
-# Dissociated water: a proton on oxygen atom 4, a hydroxyl on magnesium atom 1
-out_o = np.array([1, 1, 1]) / np.sqrt(3)
-out_mg = np.array([1, 1, -1]) / np.sqrt(3)
+# Dissociated water: a proton on one ring oxygen, a hydroxyl on one magnesium.
+# The two ring oxygens then differ only by the proton.
+out_o = np.array([1, -1, 0]) / np.sqrt(2)
+out_mg = np.array([1, 1, 0]) / np.sqrt(2)
 extra = [["O", tuple(mg_sites[1] + MG_OH * out_mg)],
          ["H", tuple(o_sites[0] + OH_BOND * out_o)],
@@ -74,5 +79,5 @@
 wet_atoms = magnesium + oxygen + extra
 wet = solve(wet_atoms)
-PROTONATED, OXIDE, TERMINAL = 4, 5, 8
+PROTONATED, OXIDE, TERMINAL = 2, 3, 4
 
 levels = [int(core_mask(m).sum()) for m in (perfect, vacancy, wet)]
@@ -85,6 +90,6 @@
 assert 0 < vacancy_electron_binding < 20 and vacancy_level_gap > 1
 
-be_perfect = np.mean([site_binding(perfect, i) for i in range(4, 8)])
-be_neighbour = np.mean([site_binding(vacancy, i) for i in range(5, 8)])
+be_perfect = np.mean([site_binding(perfect, i) for i in (2, 3)])
+be_neighbour = site_binding(vacancy, 3)
 be_oxide = site_binding(wet, OXIDE)
 shift_protonated = site_binding(wet, PROTONATED) - be_oxide
@@ -126,5 +131,5 @@
 
 rng = np.random.default_rng(7)
-AREA, DEPTH = 4000.0, 22.0                       # nm2, nm
+AREA, DEPTH = 2000.0, 22.0                       # nm2, nm
 n_atoms = int(round(n_site * AREA * DEPTH))
 depth = rng.random(n_atoms) * DEPTH
@@ -196,11 +201,11 @@
 print("CLUSTERS, RHF/6-31G, fixed geometry")
 print(f"Mg-O, O-H, terminal Mg-OH distances: {BOND}, {OH_BOND}, {MG_OH} angstrom")
-for label, a, b in zip(("Mg4O4", "Mg4O3 + vacancy", "Mg4O4 + H2O"), nuclei, levels):
+for label, a, b in zip(("Mg2O2", "Mg2O + vacancy", "Mg2O2 + H2O"), nuclei, levels):
     print(f"{label}: oxygen nuclei {a}, O 1s levels {b}")
 print(f"vacancy electron pair, binding energy: {vacancy_electron_binding:.2f} eV")
 print(f"its height above next occupied level: {vacancy_level_gap:.2f} eV")
-print(f"O 1s orbital binding energy in Mg4O4: {be_perfect:.2f} eV")
+print(f"O 1s orbital binding energy in Mg2O2: {be_perfect:.2f} eV")
 print(f"O 1s shift next to neutral vacancy: {be_neighbour - be_perfect:+.2f} eV")
-print("Shifts relative to an oxide ion of the same wet cluster:")
+print("Shifts relative to the oxide ion of the same wet cluster:")
 print(f"protonated oxide, orbital energy: {shift_protonated:+.2f} eV")
 print(f"protonated oxide, nuclear potential: {shift_potential:+.2f} eV")
```

The mended program passes:

```
CLUSTERS, RHF/6-31G, fixed geometry
Mg-O, O-H, terminal Mg-OH distances: 1.9, 0.96, 1.85 angstrom
Mg2O2: oxygen nuclei 2, O 1s levels 2
Mg2O + vacancy: oxygen nuclei 1, O 1s levels 1
Mg2O2 + H2O: oxygen nuclei 3, O 1s levels 3
vacancy electron pair, binding energy: 6.14 eV
its height above next occupied level: 3.56 eV
O 1s orbital binding energy in Mg2O2: 555.03 eV
O 1s shift next to neutral vacancy: +1.34 eV
Shifts relative to the oxide ion of the same wet cluster:
protonated oxide, orbital energy: +3.80 eV
protonated oxide, nuclear potential: +3.85 eV
protonated oxide, equivalent core: +6.03 eV
terminal hydroxyl, orbital energy: +0.02 eV
terminal hydroxyl, equivalent core: +2.24 eV
FILM, rough values for amorphous InGaZnO4
mass density: 6.1 g/cm3; molar mass: 313.92 g/mol
oxygen-site density: 4.681e+22 cm^-3 = 46.81 nm^-3
photon energy: 1486.7 eV; O 1s line: 530.0 eV
kinetic energy (work function ignored): 956.7 eV
attenuation length: 1.8 nm; n*lambda: 84.3 nm^-2
bulk hydroxyl density: 5.0e+20 cm^-3
air-exposed: surface OH 10.0 nm^-2, vacancies 1.0e+20 cm^-3
  vacant share of oxygen sites: 0.214 %
  shoulder fraction at 0 deg: 11.59 %
  shoulder fraction at 60 deg: 20.08 %
  bound if all 12 neighbours shifted: 2.53 %
cleaner: surface OH 2.0 nm^-2, vacancies 1.0e+21 cm^-3
  vacant share of oxygen sites: 2.136 %
  shoulder fraction at 0 deg: 3.43 %
  shoulder fraction at 60 deg: 5.67 %
  bound if all 12 neighbours shifted: 22.83 %
air-exposed, misread vacancy density: 5.42e+21 cm^-3
misread / assumed vacancy density: 54.2
relative shoulder change due to vacancies: 0.191 %
cleaner film, total O 1s loss by vacancies: 2.09 %
fcc test, vacant share: 2.0 %
fcc test, neighbours counted: 22.30 %
fcc test, neighbours by formula: 21.53 %
NEGLECTED EFFECTS, air-exposed film
with 0.25 nm OH-layer damping, 0 deg: 12.96 %
with 0.25 nm OH-layer damping, 60 deg: 24.71 %
lambda 20% shorter / longer, 0 deg: 13.88 / 9.99 %
line width 1.3 eV, splitting 1.6 eV, Lorentz share 20 %
false shoulder from Gaussian fit of one line: 2.78 %
oxygen/metal ratio error assumed: 5 %
vacancy density equal to that error: 2.34e+21 cm^-3
tests ok
```
